# Sputtering threshold for a light ion reflected before ejecting a surface atom: test program

```python
"""Threshold for ejection of a surface atom by a reflected light ion.

Result under test: E_threshold = U / [g (1-g)] for one reflection followed by
one ejecting collision, valid as the two-collision minimum for mu <= 1/2.
mu = ion mass / atom mass; g = 4 mu/(1+mu)^2 = maximum transfer fraction;
U = planar surface binding energy. The ion enters along the inward normal.
For 1/2 < mu < 1 the two-collision minimum is 4 mu (1+mu)^4 U.
Trajectory units: eV, angstrom, atomic mass unit; time follows from these.
"""
import math
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar

ION_MASS, ATOM_MASS = 4.0, 28.0
U_SUBSTRATE, U_LAYER = 5.0, 3.0
WALL_ENERGY, WALL_RANGE = 1000.0, 0.3
mu = ION_MASS / ATOM_MASS


def transfer(ratio):
    return 4 * ratio / (1 + ratio) ** 2


def kept_formula(ratio, angle):
    root = math.sqrt(1 - (ratio * math.sin(angle)) ** 2)
    return ((ratio * math.cos(angle) + root) / (1 + ratio)) ** 2


def repulsion(distance):
    return WALL_ENERGY / WALL_RANGE * math.exp(-distance / WALL_RANGE)


def planar_trajectory(energy, impact):
    """Integrate one ion-atom collision; return final ion and atom velocities."""
    speed = math.sqrt(2 * energy / ION_MASS)

    def motion(_, y):
        dx, dy = y[0] - y[2], y[1] - y[3]
        r = math.hypot(dx, dy)
        fx, fy = repulsion(r) * dx / r, repulsion(r) * dy / r
        return [y[4], y[5], y[6], y[7], fx / ION_MASS, fy / ION_MASS,
                -fx / ATOM_MASS, -fy / ATOM_MASS]

    start = [-12, impact, 0, 0, speed, 0, 0, 0]
    run = solve_ivp(motion, (0, 30 / speed), start, method="DOP853",
                    rtol=1e-10, atol=1e-11, max_step=0.5 / speed)
    assert run.success
    return run.y[4:6, -1], run.y[6:8, -1]


def surface_atom_energy(energy, binding=0.0, width=20.0):
    """Collinear deep atom, ion and surface atom; return surface atom energy."""
    speed = math.sqrt(2 * energy / ION_MASS)

    def motion(_, y):
        deep_force = repulsion(y[1] - y[0])
        top_force = repulsion(y[2] - y[1])
        x = y[2] - 12
        well_force = -2 * binding * x / width**2 * math.exp(-(x / width) ** 2)
        return [y[3], y[4], y[5], -deep_force / ATOM_MASS,
                (deep_force - top_force) / ION_MASS,
                (top_force + well_force) / ATOM_MASS]

    run = solve_ivp(motion, (0, 57 / speed), [-12, 0, 12, 0, -speed, 0],
                    method="DOP853", rtol=1e-9, atol=1e-10,
                    max_step=0.5 / speed)
    assert run.success
    x = run.y[2, -1] - 12
    well = binding * (1 - math.exp(-(x / width) ** 2))
    return 0.5 * ATOM_MASS * run.y[5, -1] ** 2 + well


def unit_vector(polar, azimuth):
    s = math.sin(polar)
    return s * math.cos(azimuth), s * math.sin(azimuth), math.cos(polar)


def dot(a, b):
    return a[0] * b[0] + a[1] * b[1] + a[2] * b[2]


def best_value(function, dimension, starts=30):
    """Maximize a signed outward speed from random starting directions."""
    rng = np.random.default_rng(7)
    values = []
    for _ in range(starts):
        guess = rng.uniform(0, 2 * math.pi, dimension)
        found = minimize(lambda p: -function(p), guess, method="BFGS")
        values.append(-found.fun)
    return max(values)


def best_reflection_fraction(ratio, deflections):
    """Largest normal recoil energy / ion energy, from impulse mechanics."""
    def outward_speed(p):
        v = (0.0, 0.0, -1.0)
        for k in range(deflections):
            n = unit_vector(p[2 * k], p[2 * k + 1])
            change = 2 / (1 + ratio) * dot(v, n)
            v = tuple(v[i] - change * n[i] for i in range(3))
        n = unit_vector(p[-2], p[-1])
        return 2 * ratio / (1 + ratio) * dot(v, n) * n[2]
    return best_value(outward_speed, 2 * deflections + 2) ** 2 / ratio


def best_recoil_fraction(ratio, use_second_atom):
    """First recoil strikes an equal atom; either atom may then escape."""
    def outward_speed(p):
        n1, n2 = unit_vector(p[0], p[1]), unit_vector(p[2], p[3])
        size = 2 * ratio / (1 + ratio) * (-n1[2])
        first = tuple(size * c for c in n1)
        second_z = dot(first, n2) * n2[2]
        return second_z if use_second_atom else first[2] - second_z
    return best_value(outward_speed, 4) ** 2 / ratio


def kept_impulse(ratio, angle):
    """Find the line of centres for a deflection, then the kept energy."""
    def final_velocity(phi):
        change = 2 / (1 + ratio) * math.cos(phi)
        return -change * math.sin(phi), 1 - change * math.cos(phi)

    def mismatch(phi):
        x, z = final_velocity(phi)
        return math.atan2(abs(x), z) - angle

    x, z = final_velocity(brentq(mismatch, 0, math.pi / 2, xtol=1e-14))
    return x * x + z * z


g = transfer(mu)
threshold = U_SUBSTRATE / (g * (1 - g))
layer_threshold = U_LAYER / (g * (1 - g))

# Collision laws against an integrated trajectory.
ion_v, atom_v = planar_trajectory(20.0, 0.5)
ion_kept = 0.5 * ION_MASS * np.dot(ion_v, ion_v) / 20
atom_gain = 0.5 * ATOM_MASS * np.dot(atom_v, atom_v) / 20
deflection = math.atan2(abs(ion_v[1]), ion_v[0])
recoil_angle = math.atan2(abs(atom_v[1]), atom_v[0])
assert abs(ion_kept - kept_formula(mu, deflection)) < 1e-6
assert abs(atom_gain - g * math.cos(recoil_angle) ** 2) < 1e-6

# Reflection and ejection in one three-body trajectory.
free_fraction = surface_atom_energy(20.0) / 20
assert abs(free_fraction - g * (1 - g)) < 1e-5
well_thresholds = {}
for width in (20.0, 2.0, 1.0):
    well_thresholds[width] = brentq(
        lambda e: surface_atom_energy(e, U_SUBSTRATE, width) - U_SUBSTRATE,
        15, 30, xtol=1e-5)
# A finite collision time leaves a small correction even in the wide well.
assert abs(well_thresholds[20.0] / threshold - 1) < 2e-3

# Unrestricted direction searches on both sides of the mass limit.
search = {}
for ratio in (mu, 0.45, 0.55, 0.70):
    search[ratio] = 1 / best_reflection_fraction(ratio, 1)
    gr = transfer(ratio)
    head_on = 1 / (gr * (1 - gr))
    expected = head_on if ratio <= 0.5 else 4 * ratio * (1 + ratio) ** 4
    assert abs(search[ratio] / expected - 1) < 1e-5
    if ratio > 0.5:
        assert search[ratio] < 0.99 * head_on

recoil_fraction = max(best_recoil_fraction(mu, True),
                      best_recoil_fraction(mu, False))
assert abs(recoil_fraction / (g / 64) - 1) < 1e-5
recoil_threshold = U_SUBSTRATE / recoil_fraction
assert recoil_threshold > threshold

# Most favourable ion mass, from two successive head-on impulses.
def head_on_cost(ratio):
    reflected = (1 - ratio) / (1 + ratio)
    atom_speed = 2 * ratio / (1 + ratio) * reflected
    return ratio / atom_speed**2

best_mass = minimize_scalar(head_on_cost, bounds=(0.01, 0.5),
                            method="bounded", options={"xatol": 1e-9})
assert abs(best_mass.x - (3 - 2 * math.sqrt(2))) < 1e-5
assert abs(best_mass.fun - 4) < 1e-8

# Several deflections can retain more energy than a single reversal.
for angle in (0.4, 1.0, math.pi / 2):
    pair = kept_impulse(mu, angle) * kept_impulse(mu, math.pi - angle)
    assert abs(pair - (1 - g)) < 1e-9
chain = {n: kept_impulse(mu, math.pi / n) ** n for n in (1, 2, 3, 6, 20, 200)}
assert abs(-200 * math.log(chain[200]) / (mu * math.pi**2) - 1) < 0.01
chain_threshold = {n: U_SUBSTRATE / (g * kept) for n, kept in chain.items()}
two_deflections = U_SUBSTRATE / best_reflection_fraction(mu, 2)
three_deflections = U_SUBSTRATE / best_reflection_fraction(mu, 3)
assert two_deflections < threshold * 0.999
assert three_deflections < two_deflections
assert three_deflections <= chain_threshold[3] * (1 + 1e-6)
assert U_SUBSTRATE / g < three_deflections

print(f"Ion mass: {ION_MASS:.1f} u")
print(f"Target atom mass: {ATOM_MASS:.1f} u")
print(f"Mass ratio mu: {mu:.6f}")
print(f"Substrate binding: {U_SUBSTRATE:.2f} eV")
print(f"Modified-layer binding: {U_LAYER:.2f} eV")
print(f"Maximum transfer fraction g: {g:.6f}")
print(f"Fraction kept on reversal, 1-g: {1-g:.6f}")
print(f"Two-collision transfer g(1-g): {g*(1-g):.6f}")
print(f"Same transfer from three-body trajectory: {free_fraction:.6f}")
print(f"Substrate threshold: {threshold:.4f} eV")
print(f"Modified-layer threshold: {layer_threshold:.4f} eV")
print(f"Two-collision energy window: {threshold-layer_threshold:.4f} eV")
print(f"Ion energy after reversal at threshold: {threshold*(1-g):.4f} eV")
print(f"Ion energy lost on reversal at threshold: {threshold*g:.4f} eV")
for width, value in well_thresholds.items():
    print(f"Trajectory threshold, well width {width:.0f} angstrom: {value:.4f} eV")
print(f"Trajectory test deflection: {math.degrees(deflection):.3f} degrees")
print(f"Trajectory test ion energy fraction: {ion_kept:.6f}")
print(f"Trajectory test atom energy fraction: {atom_gain:.6f}")
for ratio, value in search.items():
    gr = transfer(ratio)
    print(f"mu={ratio:.4f}: searched threshold/U={value:.4f}, "
          f"head-on value={1/(gr*(1-gr)):.4f}")
print(f"Recoil-route threshold: {recoil_threshold:.3f} eV")
print(f"Most favourable mass ratio: {best_mass.x:.6f}")
print(f"Most favourable ion mass for this target: {best_mass.x*ATOM_MASS:.4f} u")
print(f"Minimum threshold over ion mass: {best_mass.fun*U_SUBSTRATE:.4f} eV")
for n, value in chain_threshold.items():
    print(f"{n} equal deflections: kept fraction={chain[n]:.6f}, "
          f"threshold={value:.4f} eV")
print(f"Best threshold with two deflections: {two_deflections:.4f} eV")
print(f"Best threshold with three deflections: {three_deflections:.4f} eV")
print(f"Limiting threshold U/g: {U_SUBSTRATE/g:.4f} eV")
print("PASS")
```

Output:

```
Ion mass: 4.0 u
Target atom mass: 28.0 u
Mass ratio mu: 0.142857
Substrate binding: 5.00 eV
Modified-layer binding: 3.00 eV
Maximum transfer fraction g: 0.437500
Fraction kept on reversal, 1-g: 0.562500
Two-collision transfer g(1-g): 0.246094
Same transfer from three-body trajectory: 0.246094
Substrate threshold: 20.3175 eV
Modified-layer threshold: 12.1905 eV
Two-collision energy window: 8.1270 eV
Ion energy after reversal at threshold: 11.4286 eV
Ion energy lost on reversal at threshold: 8.8889 eV
Trajectory threshold, well width 20 angstrom: 20.3182 eV
Trajectory threshold, well width 2 angstrom: 20.3876 eV
Trajectory threshold, well width 1 angstrom: 20.5937 eV
Trajectory test deflection: 113.144 degrees
Trajectory test ion energy fraction: 0.669595
Trajectory test atom energy fraction: 0.330405
mu=0.1429: searched threshold/U=4.0635, head-on value=4.0635
mu=0.4500: searched threshold/U=8.1185, head-on value=8.1185
mu=0.5500: searched threshold/U=12.6984, head-on value=12.9562
mu=0.7000: searched threshold/U=23.3859, head-on value=33.1433
Recoil-route threshold: 731.429 eV
Most favourable mass ratio: 0.171573
Most favourable ion mass for this target: 4.8040 u
Minimum threshold over ion mass: 20.0000 eV
1 equal deflections: kept fraction=0.562500, threshold=20.3175 eV
2 equal deflections: kept fraction=0.562500, threshold=20.3175 eV
3 equal deflections: kept fraction=0.650243, threshold=17.5758 eV
6 equal deflections: kept fraction=0.794556, threshold=14.3836 eV
20 equal deflections: kept fraction=0.932057, threshold=12.2617 eV
200 equal deflections: kept fraction=0.992975, threshold=11.5094 eV
Best threshold with two deflections: 19.4966 eV
Best threshold with three deflections: 17.0646 eV
Limiting threshold U/g: 11.4286 eV
PASS
```
